# Doping a Double-Gate Fin for a 0.2 V Threshold Rise

A silicon fin 7 nm thick stands between two gates that are tied together. Its threshold voltage is too low by 0.2 V, and the gate metal is not to be changed. Acceptors in the fin would help: once ionized they are fixed negative charges, and the gates must supply positive charge to balance them before electrons can gather. The thin fin holds few acceptors per unit of gate area, however, and the thin oxide turns their charge into only a small voltage. How heavy must the doping be?

## The estimate

Let the fin have thickness $t=7$ nm and uniform acceptor density $N_A$. Each gate has an oxide of equivalent thickness $T=1$ nm, meaning that its capacitance equals that of 1 nm of silicon dioxide:

$$
C_{ox}=\frac{\epsilon_{ox}}{T}=\frac{3.9\,\epsilon_0}{T}=0.03453\ \mathrm{F/m^2}.
$$

If every acceptor is ionized and no holes remain, the fin carries a charge $-qN_At$ per unit side area, where $q$ is the positive elementary charge. By symmetry each gate balances half of it. The added oxide voltage is therefore

$$
\Delta V_{ox}=\frac{qN_At}{2C_{ox}},
\qquad
N_A=\frac{2C_{ox}\Delta V_{ox}}{qt}
=\frac{2\epsilon_{ox}\Delta V_{ox}}{qtT}.
$$

For $\Delta V_{ox}=0.2$ V, the charge on one gate is $C_{ox}\Delta V_{ox}=6.906\times10^{-3}\ \mathrm{C/m^2}$, and

$$
N_A=\frac{2(6.906\times10^{-3})}{(1.602\times10^{-19})(7\times10^{-9})}
=1.23\times10^{25}\ \mathrm{m^{-3}}
=1.23\times10^{19}\ \mathrm{cm^{-3}}.
$$

Assigning all the charge to one gate would lose the factor 2 and give half this density.

This answers the question for the oxide voltage alone. The threshold also depends on the potential inside the silicon, which the same acceptors change. The derivation below finds how much that matters.

## What is held fixed

Threshold is defined here as the gate voltage at which the whole fin holds $n_s=10^{11}\ \mathrm{cm^{-2}}$ electrons per unit side area. The doped and undoped fins are compared at the same $n_s$, gate metal, geometry and temperature (300 K). The channel is taken as long, and the top of the fin as ungated.

The potential $\psi$ is measured so that the electron density is

$$
n=n_i e^{\psi/V_T},\qquad V_T=k_BT_{\rm abs}/q=25.85\ \mathrm{mV},
$$

where $T_{\rm abs}$ is the temperature and $n_i=10^{10}\ \mathrm{cm^{-3}}$ is a rough intrinsic density. The grounded source fixes the electron Fermi level. With $\psi_s$ the potential at the silicon surface, the gate voltage is

$$
V_G=V_0+\psi_s+V_{ox}.
$$

The constant $V_0$ depends on the gate metal and cancels in the comparison, so

$$
\Delta V_{th}=\Delta V_{ox}+\Delta\psi_s .
$$

## The oxide part

Put $x=0$ at the centre of the fin and the surfaces at $x=\pm t/2$. With hole density $p$, the charge density is $q(p-n-N_A)$, and Poisson's equation reads

$$
\frac{d^2\psi}{dx^2}=\frac{q}{\epsilon_{si}}(N_A+n-p),
\qquad \epsilon_{si}=11.7\,\epsilon_0 .
$$

Symmetry gives $d\psi/dx=0$ at the centre. Neglecting holes and integrating from the centre to one surface,

$$
\epsilon_{si}\left.\frac{d\psi}{dx}\right|_{t/2}
=\frac{q}{2}(N_At+n_s).
$$

The half appears because the integral covers half the fin. The displacement is continuous at the interface, so the left side equals $C_{ox}V_{ox}$:

$$
V_{ox}=\frac{q(N_At+n_s)}{2C_{ox}} .
$$

Subtracting the undoped value at the same $n_s$ removes the electron term and leaves $\Delta V_{ox}=qN_At/(2C_{ox})$, as estimated. The electrons need not be few for this step; the holes must be.

## The silicon part

At threshold the electrons are few compared with the acceptors: $N_At=8.62\times10^{12}\ \mathrm{cm^{-2}}$, against $n_s=10^{11}\ \mathrm{cm^{-2}}$. Dropping $n$ from Poisson's equation gives $d\psi/dx=qN_Ax/\epsilon_{si}$. A second integration, from $x$ to the surface, gives the potential drop

$$
B(x)=\psi_s-\psi(x)
=\frac{qN_A}{2\epsilon_{si}}\left(\frac{t^2}{4}-x^2\right)
=B_0\left[1-\left(\frac{2x}{t}\right)^2\right],
\qquad
B_0=\frac{qN_At^2}{8\epsilon_{si}} .
$$

For the estimated doping $B_0=116.7$ mV. The centre lies at a lower potential than the surface, so electrons are repelled from it. To keep their number unchanged, the surface potential must rise.

Treat the electrons classically first. In the doped fin

$$
n_s=\int_{-t/2}^{t/2}n_i e^{[\psi_s-B(x)]/V_T}\,dx
=n_i t\,e^{\psi_s/V_T}\left\langle e^{-B/V_T}\right\rangle ,
$$

where the brackets denote the average over the thickness. In the undoped fin $B=0$ and $n_s=n_it\,e^{\psi_{s0}/V_T}$. Equating the two and taking logarithms,

$$
\Delta\psi_s=\psi_s-\psi_{s0}
=-V_T\ln\left\langle e^{-B/V_T}\right\rangle .
$$

Now set $s=2x/t$ and $u=B_0/V_T$. The integrand is even, so

$$
\left\langle e^{-B/V_T}\right\rangle
=\int_0^1e^{-u(1-s^2)}ds
=\frac{e^{-u}}{\sqrt u}\int_0^{\sqrt u}e^{y^2}dy
=\frac{D(\sqrt u)}{\sqrt u},
$$

with $y=\sqrt u\,s$ and Dawson's function $D(z)=e^{-z^2}\int_0^z e^{y^2}dy$. Hence

$$
\Delta\psi_s=V_T\ln\frac{\sqrt u}{D(\sqrt u)} .
$$

**Weak bending.** For $u\ll1$, expand the exponential. Since $\langle1-s^2\rangle=2/3$,

$$
\Delta\psi_s\simeq-V_T\ln\left(1-\tfrac23u\right)\simeq\tfrac23B_0 .
$$

The electrons remain nearly uniform and feel the average barrier.

**Strong bending.** For $u\gg1$, $D(\sqrt u)\simeq1/(2\sqrt u)$ and $\Delta\psi_s\simeq V_T\ln(2u)$. Near a surface, at depth $d$, the barrier is $B\simeq4B_0d/t$. It reaches $V_T$ at $d=t/(4u)$, so the electrons occupy two thin surface layers and largely avoid the barrier.

Here $u=4.513$. The full formula gives 52.6 mV, while the strong-bending limit gives $25.85\ln(9.026)=56.9$ mV. The classical total is

$$
\Delta V_{th}=0.2000+0.0526=0.2526\ \mathrm{V}.
$$

A numerical solution of Poisson's equation that keeps electrons, holes and acceptors gives an oxide rise of 0.20000 V and a total rise of 0.2519 V. The difference of 0.7 mV from the formula comes from the electrons' own charge. Spread uniformly, that charge would bend the potential by $B_0n_s/(N_At)=1.35$ mV. In the undoped fin this raises the surface potential by about two thirds of 1.35 mV, or 0.9 mV. In the doped fin the electrons lie nearer the surfaces and the effect is smaller, so the difference between the fins shrinks slightly. At a threshold density ten times larger, the computed total rise is 0.2464 V.

## Electrons as waves

The classical surface layers would be only $t/(4u)=0.39$ nm deep. An electron confined by hard walls cannot pile up there, because its wavefunction vanishes at the walls. Its density is greatest near the centre when the doping is weak, just where the acceptor barrier is highest.

For the lowest state of an undoped fin, $\phi_1=\sqrt{2/t}\cos(\pi x/t)$. First-order perturbation theory raises its energy by $q$ times the average of $B$ in this state. With $s=2x/t$,

$$
\langle s^2\rangle_1=\int_0^1 2\cos^2\!\left(\frac{\pi s}{2}\right)s^2ds
=\int_0^1(1+\cos\pi s)s^2ds
=\frac13-\frac{2}{\pi^2}.
$$

The last term follows from integrating by parts twice. Therefore

$$
\Delta\psi_s\simeq B_0\left(1-\langle s^2\rangle_1\right)
=B_0\left(\frac23+\frac2{\pi^2}\right)=0.869\,B_0 .
$$

This holds for weak doping with only the lowest state occupied. For (110) sidewalls, with the masses given below, a numerical Schrödinger solution at 77 K and $10^{17}\ \mathrm{cm^{-3}}$ gives the ratio 0.8692, against 0.8693 from the formula. For (100) sidewalls the heavier confinement mass leaves the second subband partly filled, and the ratio is 0.866.

At the estimated doping and 300 K several subbands count. Let $E_{vj}$ be the energy of subband $j$ in valley group $v$, measured from the conduction-band edge at the surface. With Boltzmann filling, each group contributes in proportion to its number of valleys $g_v$ and its in-plane density-of-states mass $m_v$:

$$
n_s\propto e^{\psi_s/V_T}Z,\qquad
Z=\sum_v g_vm_v\sum_j e^{-E_{vj}/(k_BT_{\rm abs})}.
$$

Holding $n_s$ fixed gives

$$
\Delta\psi_s=-V_T\ln\frac{Z(N_A)}{Z(0)} .
$$

The confinement energy of the undoped fin is present in both sums. It is 24.4 meV for the lowest subband with (110) sidewalls, and it is not itself part of the doping shift.

The calculation uses rough silicon masses $m_t=0.19$ and $m_l=0.916$ in units of the free-electron mass. For (110) sidewalls, two valleys have confinement mass $m_t$ and four have $2m_tm_l/(m_t+m_l)$. For (100) sidewalls, two have $m_l$ and four have $m_t$. In each case $m_v=\sqrt{m_t^2m_l/m_z}$, where $m_z$ is the confinement mass. The silicon part is 98.7 mV for (110) and 93.6 mV for (100). At 358 K the (110) value is 98.2 mV, so temperature matters little here.

With (110) sidewalls the total threshold rise is thus about 0.30 V, half as much again as the oxide part. This model has hard walls and parabolic bands, and it omits the electrons' own charge. Replacing the hard walls by an oxide barrier of 3.1 eV, with a rough electron mass of 0.5 in the oxide, lowers the (110) silicon part by about 4 mV.

## Comparing the two answers

The ratio of the silicon barrier to the oxide voltage does not contain the doping:

$$
\frac{B_0}{\Delta V_{ox}}
=\frac{qN_At^2}{8\epsilon_{si}}\,
\frac{2\epsilon_{ox}}{qN_AtT}
=\frac{\epsilon_{ox}}{4\epsilon_{si}}\frac{t}{T}
=\frac{t}{12T}.
$$

The last form uses $\epsilon_{si}/\epsilon_{ox}=3$. The oxide part is a good estimate of the whole shift when $t\ll12T$. Here $t/(12T)=7/12$, which is not small. Thinning the oxide makes the neglected part relatively more important.

If the aim is a total rise of 0.2 V, less doping is needed:

| Condition | $N_A$ ($10^{18}\ \mathrm{cm^{-3}}$) |
|---|---:|
| Oxide voltage alone is 0.2 V | 12.3 |
| Total is 0.2 V, classical electrons | 9.6 |
| Total is 0.2 V, quantum electrons, (110) | 8.2 |

The last entry can be checked roughly by hand. The weak-doping quantum formula is outside its strict range here, but at the estimated doping it gives a silicon part of 101 mV, close to the 98.7 mV from the subband calculation. With this formula both parts of the shift are proportional to $N_A$. At $12.3\times10^{18}\ \mathrm{cm^{-3}}$ they add to $0.200+0.869(0.1167)=0.301$ V. Scaling down by $0.200/0.301$ gives $8.2\times10^{18}\ \mathrm{cm^{-3}}$.

## Is the fin really depleted?

In the numerical Poisson solution at threshold, the central hole density is $6.8\times10^{-16}$ of the acceptor density. For a rough acceptor depth of 0.045 eV, the neutral fraction of acceptors there is $7.5\times10^{-15}$. Both are negligible: the Fermi level lies far above the acceptor level.

A thicker fin would eventually fail this condition. A neutral core appears when the central potential falls to about $-V_T\ln(N_A/n_i)=-0.54$ V, where $p\simeq N_A$. With $\psi_s$ near 0.5 V this requires $B_0\simeq1.04$ V. Since $B_0\propto t^2$, the thickness is about $7\sqrt{1.04/0.1167}\simeq21$ nm at this doping. Beyond that, extra thickness adds neutral silicon, and the charge no longer grows as $N_At$.

## The real device

The thickness and oxide are in the rough range of scaled FinFETs, but the doping is far above that of the lightly doped channels such devices typically use, where the gate work function sets the threshold. Many real fins also have an active top gate. For a rough fin height of 40 nm, the gated perimeter grows from 80 to 87 nm. The oxide voltage averaged along this perimeter falls by roughly the factor $80/87$, and restoring that average takes about 9% more doping, or $1.34\times10^{19}\ \mathrm{cm^{-3}}$. The average does not fix the threshold, however. The top gate acts mainly near the top of the fin, where it lowers the acceptor barrier and lets electrons gather first, so restoring the threshold can take a larger increase. A two-dimensional model with square corners, hard walls and the same oxide on all three faces needs roughly 12% more doping with quantum electrons and roughly 29% more with classical ones. The real value depends on the actual corner shape. Charge shared with the source and drain is not included either.

Chance matters too. Under a gate 20 nm long, this fin contains on average 69 acceptors. Independent random placement gives a standard deviation of $\sqrt{69.0}=8.3$. Because the oxide voltage is proportional to their number, its standard deviation is

$$
0.2\ \mathrm V\times\frac{8.30}{69.0}=24\ \mathrm{mV}.
$$

This is the spread of the oxide voltage alone. The silicon part varies with the same number, and in the subband model the whole threshold then spreads by about 36 mV. Both values count the acceptors but ignore where in the fin they sit. The mean spacing of the acceptors, $N_A^{-1/3}\approx4.3$ nm, is comparable to the fin thickness, so the smooth parabolic barrier used above is only an average over discrete charges.

The added field in the equivalent oxide is 0.2 V across 1 nm, or 2 MV/cm, below a rough breakdown scale of 10 MV/cm. A thicker insulator of higher permittivity but the same capacitance would have a lower field.

Heavy doping can also narrow the silicon gap. The Slotboom–de Graaff fit, $9\ \mathrm{meV}\,[L+\sqrt{L^2+0.5}]$ with $L=\ln(N_A/10^{17}\ \mathrm{cm^{-3}})$, gives 87 meV. It describes neutral silicon, whereas this fin is depleted, so the value indicates only a possible scale. A lowered conduction band would offset part of the threshold rise.

The drain raises another concern wherever part of the doped fin is ungated and neutral. For an abrupt one-sided junction with depletion width $W$, the peak field is $F=qN_AW/\epsilon_{si}$ and the voltage is $V=FW/2$. Eliminating $W$ gives $F=\sqrt{2qN_AV/\epsilon_{si}}$. Taking the built-in voltage as roughly 1.12 V, from the silicon gap of 1.12 eV, and adding a drain bias of 0.7 V gives $F\approx2.6$ MV/cm. If the field kept its peak value, the bands would shift by one gap over about 4 nm. Because it falls linearly away from the peak, the distance is about 5 nm, still short enough to make tunnelling leakage a serious concern. This estimate does not describe the gated channel. Its depletion width, about 14 nm, is also twice the fin thickness, so fringing fields through the surrounding dielectric will change the peak field, and the value gives only a scale.

The dopings found here are therefore estimates, not a finished design.

## Computed values

```
Fin thickness: 7 nm
Equivalent oxide thickness: 1 nm
Target oxide-voltage rise: 0.2 V
Temperature: 300 K
Thermal voltage: 25.85 mV
Relative permittivity of silicon: 11.7
Relative permittivity of oxide: 3.9
Elementary charge: 1.602177e-19 C
Vacuum permittivity: 8.854188e-12 F/m
Capacitance of one gate: 0.03453 F/m2
Acceptor charge imaged by one gate: 6.9063e-03 C/m2
Required acceptor density, oxide part only: 1.232e+25 m^-3
Same density: 1.232e+19 cm^-3
Wrong density if one gate took all charge: 6.158e+18 cm^-3
Acceptor sheet density of whole fin: 8.621e+12 cm^-2
Threshold electron sheet density: 1.0e+11 cm^-2
Poisson: threshold of undoped fin: 0.4291 V
Poisson: threshold of doped fin: 0.6810 V
Poisson: oxide-voltage rise: 0.20000 V
Poisson: total threshold rise: 0.2519 V
Surface-to-centre potential drop: 116.7 mV
Bending over thermal voltage u: 4.513
Classical silicon part, formula: 52.6 mV
Total rise at tenfold electron density: 0.2464 V
Hole density at centre / acceptors: 6.8e-16
Neutral acceptor fraction at centre: 7.5e-15
Density for total 0.2 V, classical: 9.552e+18 cm^-3
Density for total 0.2 V, quantum (110): 8.228e+18 cm^-3
Weak-doping ratio, classical: 0.6650
Weak-doping ratio, Schroedinger at 77 K: 0.8692
Weak-doping ratio, box formula: 0.8693
Lowest undoped (110) subband energy: 24.4 meV
Quantum silicon part, (110) sidewall: 98.7 mV
Quantum silicon part, (100) sidewall: 93.6 mV
Quantum silicon part, (110), 358 K: 98.2 mV
Total rise with quantum part, (110): 0.299 V
Gate length: 20 nm
Fin height: 40 nm
Mean number of acceptors under gate: 69.0
Number spread, square-root law: 8.30
Number spread, random placement: 8.33
Oxide-voltage spread from number: 24.1 mV
Added field in equivalent oxide: 2.00 MV/cm
Apparent gap narrowing, rough: 87 meV
Drain bias: 0.7 V
Silicon gap, rough: 1.12 eV
Ungated junction peak field: 2.63 MV/cm
Tunnelling distance at that field: 4.3 nm
```
